Oxygen scavenging from silica: the chemical-potential condition and its limits

A gate stack contains a thin layer of silica on silicon. A metal film placed above it may dissolve oxygen taken from the silica, even through an intermediate layer that lets oxygen pass. The problem is to find when thermodynamics permits this, how far it goes, and what changes the answer.

The reaction considered is

SiO₂ → Si + 2 O(in metal).

Temperature T and pressure are fixed. Let g_SiO₂ be the Gibbs energy of silica per formula unit, μ_Si the chemical potential of the silicon produced, and μ_O that of oxygen dissolved in the metal. The metal is uniform and forms no separate oxide phase. Volatile SiO, strain and electric fields are left out, and so are interface energies except where part (a) brings them in.

**(a) For what values of μ_O does a small transfer of oxygen from silica to the metal lower the Gibbs energy? Does the answer depend on the zero of energy chosen for oxygen?**

Solution. Let ξ be the number of formula units of silica that have been reduced. When ξ grows by dξ, the stack loses dξ units of silica, gains dξ silicon atoms, and the metal gains 2dξ oxygen atoms. Each change is multiplied by its own chemical potential:

dG = −g_SiO₂ dξ + μ_Si dξ + 2μ_O dξ.

Hence

dG/dξ = μ_Si + 2μ_O − g_SiO₂.

This is negative when 2μ_O < g_SiO₂ − μ_Si. Division by the positive number 2 keeps the direction of the inequality:

μ_O < μ*, with μ* = (g_SiO₂ − μ_Si)/2.

The slope can then be written as

dG/dξ = 2(μ_O − μ*).

The half appears because one formula unit supplies two oxygen atoms, while μ_O is counted per atom. If the silicon is left as the pure solid, μ_Si equals its Gibbs energy per atom, g_Si, and the threshold is half the free-energy difference between silica and silicon. At μ_O = μ* the first-order change vanishes, and the curvature of G, treated in part (c), decides unless it vanishes too.

Now raise the energy assigned to every oxygen atom by a constant c. Then μ_O becomes μ_O + c, and g_SiO₂ becomes g_SiO₂ + 2c because silica holds two oxygen atoms per unit. The slope changes by 2c − 2c = 0. The zero is therefore free, provided that it is the same for the metal and the oxide. Below, oxygen is referred to half an O₂ molecule at standard pressure and temperature T, and pure silicon has g_Si = 0. With these choices g_SiO₂ is the free energy of formation of silica from silicon and oxygen gas.

In a very thin oxide the interfaces can matter. Suppose they add an energy φ(t) per unit area that depends on the remaining thickness t. With area A and n_ox formula units per volume, t = d₀ − ξ/(A n_ox), where d₀ is the initial thickness. The added energy Aφ contributes

d(Aφ)/dξ = A φ′(t) · [−1/(A n_ox)] = −φ′(t)/n_ox

to dG/dξ. The slope is negative when 2μ_O < g_SiO₂ − μ_Si + φ′/n_ox, so the threshold moves by φ′/(2n_ox). If φ does not vary with thickness, there is no shift while the layer persists. This term is set to zero from here on.

The condition says that removal is downhill. It says nothing about the rate, which depends on how oxygen leaves the silica and crosses the layers.

**(b) The metal has M equivalent sites for oxygen, of which N are filled. Its free energy due to oxygen is**

F(N) = f₀N + wN²/(2M) − kT ln C(M,N),

**where C(M,N) is the number of ways to choose N sites out of M. Find μ_O for a large metal. What follows for a metal that starts with no oxygen?**

Solution. Here f₀ is the free energy of an oxygen atom on a site, without the freedom to choose the site. The term in w is a mean-field interaction: positive w means that oxygen atoms repel one another. Both parameters belong to the fixed temperature and pressure, so F serves as the oxygen part of the metal's Gibbs energy.

The chemical potential is the cost of adding one atom, F(N+1) − F(N). The three terms give the following.

The site term changes by f₀.

The interaction term changes by w[(N+1)² − N²]/(2M) = w(2N+1)/(2M).

For the counting term, C(M,N) = M!/[N!(M−N)!], so

C(M,N+1)/C(M,N) = (M−N)/(N+1).

Its contribution is −kT ln[(M−N)/(N+1)] = kT ln[(N+1)/(M−N)].

Let θ = N/M be the filled fraction. When N and M−N are both large, the added 1 is negligible beside N, and

μ_O(θ) = f₀ + wθ + kT ln[θ/(1−θ)].

The logarithm tends to −∞ as θ → 0. In a large metal the first atoms have so many sites to choose from that entropy outweighs any finite f₀. In the limit of large M at fixed f₀, the condition of part (a) is then met whatever the value of f₀: within this model a sufficiently large oxygen-free metal takes some oxygen from silica. For finite M the first event changes G by 2(f₀ − μ*) + 2w/M − kT ln C(M,2), which is negative only when f₀ − μ* is below about kT ln(M/√2). At 1000 K this limit is 0.96 eV for 10⁵ sites, a film of gate size. What distinguishes a useful scavenger is how much it takes before μ_O has risen to μ*.

For a weak scavenger that amount is small and has a simple form. Call θ_eq the filling at which μ_O = μ*. If θ_eq ≪ 1 and |w|θ_eq ≪ kT, the interaction and the 1−θ in the logarithm can be dropped. Then μ* ≈ f₀ + kT ln θ_eq, or

θ_eq ≈ exp[(μ* − f₀)/kT].

In this dilute regime the capacity falls exponentially as f₀ rises above μ*.

**(c) Part (a) concerns a small transfer. When does the value of μ_O at the start also decide whether a large transfer can lower G?**

Solution. Since N = Mθ and each event adds two atoms, dξ = M dθ/2. The slope found in part (a) gives

dG = 2(μ_O − μ*) · M dθ/2 = M(μ_O − μ*) dθ.

For constant μ_Si, a transfer that takes the metal from θ₀ to θ₁ changes the Gibbs energy by

ΔG = M ∫ [μ_O(θ) − μ*] dθ, from θ₀ to θ₁.

The sign depends on μ_O over the whole interval. To see whether μ_O rises, write ln[θ/(1−θ)] = ln θ − ln(1−θ). Its derivative is 1/θ + 1/(1−θ) = 1/[θ(1−θ)], so

dμ_O/dθ = w + kT/[θ(1−θ)].

Because θ(1−θ) = 1/4 − (θ − 1/2)², the product is at most 1/4 and its inverse is at least 4. Therefore

dμ_O/dθ ≥ w + 4kT,

with equality at θ = 1/2. If w > −4kT, μ_O rises at every filling, and there are two possibilities.

If μ_O(θ₀) ≥ μ*, then μ_O > μ* for all θ > θ₀. The integrand is positive and every transfer to the metal, small or large, raises G.

If μ_O(θ₀) < μ*, a sufficiently small transfer lowers G.

The value at the start then decides whether any removal is favourable. If attraction is stronger, w < −4kT, μ_O falls over a range of fillings around θ = 1/2. The start can then be uphill although a large transfer is downhill; part (g) gives such a case.

Two numerical tests bear on these results. In 2000 random cases with w ≥ 0, the free-energy change of one whole event was computed from F(N+2) − F(N) and compared in sign with μ_O − μ*. There were 802 downhill and 1198 uphill cases, and the signs agreed in all of them. Differences of the counted F also confirmed that μ_O rises throughout for w = −3.9kT and does not for w = −4.1kT.

**(d) The metal has thickness L and n_s oxygen sites per volume, and it starts with filling θ₀. The silica has initial thickness d₀. For w > −4kT, find the final filling and the thickness of silica removed.**

Solution. Count oxygen atoms per unit area. Removing a thickness d of silica releases 2n_ox d of them. When the filling goes from θ₀ to θ, the metal takes up L n_s(θ − θ₀). Conservation requires

L n_s(θ − θ₀) = 2n_ox d.

Here d measures an amount of silica at fixed density. It is not the change in height of the stack, because the silicon left behind also occupies volume.

Suppose first that silica remains at the end. G is lowest where dG/dξ = 0, hence where μ_O(θ_eq) = μ*. There is one such filling, since μ_O rises steadily from −∞ to +∞ as θ goes from 0 to 1. Solving the conservation law for d gives

d = L n_s(θ_eq − θ₀)/(2n_ox).

If this exceeds d₀, the silica is used up before the metal reaches θ_eq. The slope of G is negative all the way, so the lowest state is the one with no silica left. Setting d = d₀ in the conservation law gives

θ_final = θ₀ + 2n_ox d₀/(L n_s).

This is below θ_eq, so the final μ_O lies below μ*. No equality is required, because no silica remains with which the metal could be in equilibrium.

The metal thickness that divides the two cases follows from d = d₀:

L_c = 2n_ox d₀/[n_s(θ_eq − θ₀)].

If θ₀ > θ_eq, d is negative: the metal gives up oxygen and oxidizes silicon, provided that enough silicon is available.

**(e) Take T = 1000 K, g_SiO₂ = −7.00 eV, d₀ = 1.0 nm, n_ox = 20 nm⁻³, n_s = 50 nm⁻³ and w = 0.80 eV. A metal with f₀ = −3.8 eV starts at θ₀ = 0.01, and the silicon is left pure. What happens for L = 1 nm and for L = 5 nm?**

Solution. These are round model parameters. They are neither measured values for silica nor data for a particular metal. At this temperature kT = 0.08617 eV, and the threshold is

μ* = (−7.00 − 0)/2 = −3.500 eV.

The metal starts at

μ_O = −3.8 + 0.80 × 0.01 + 0.08617 × ln(0.01/0.99)
= −3.8 + 0.008 − 0.396 = −4.188 eV.

This is 0.688 eV below the threshold. The first event changes G by 2 × (−0.688) = −1.376 eV, so removal begins downhill.

The condition μ_O = μ* is solved numerically and gives θ_eq = 0.4129. Inserting it confirms the balance:

−3.8 + 0.80 × 0.4129 + 0.08617 × ln(0.4129/0.5871)
= −3.8 + 0.330 − 0.030 = −3.500 eV.

Between θ₀ and θ_eq the interaction term grows by 0.322 eV and the logarithmic term by 0.366 eV. Together they make up the initial 0.688 eV, so in this model repulsion and the counting of sites contribute similar amounts to the rise that ends the uptake. This relies on the absence of an oxide phase. Strong real scavengers such as titanium or aluminium form oxides at a μ_O well below μ*, and μ_O then stays fixed while the oxide grows.

For L = 1 nm,

d = 1 × 50 × (0.4129 − 0.01)/(2 × 20) = 0.504 nm.

About half the oxide is removed, and the metal is then in equilibrium with the rest. A strong initial driving force does not ensure complete removal.

For L = 5 nm the same formula would give 5 × 0.504 = 2.52 nm, more than the 1.0 nm present. All the silica is removed, and

θ_final = 0.01 + 2 × 20 × 1.0/(5 × 50) = 0.17.

The final chemical potential is −3.801 eV, still 0.301 eV below the threshold. This metal could take more oxygen if more silica were there. The dividing thickness is

L_c = 2 × 20 × 1.0/(50 × 0.4029) = 1.99 nm.

The end states were tested against a thermal average over every allowed number of events in a finite stack, which does not use the condition μ_O = μ*. It gives 0.50364 nm and 1.00000 nm, equal to the formulas to the digits shown in the numerical output below.

**(f) Another metal has f₀ = −2.9 eV and L = 5 nm, with the other parameters unchanged. Find the result for θ₀ = 0.01, and then for θ₀ = 0. Finally, let θ₀ = 0.01 again, but let the silicon produced be bound elsewhere with a free energy 0.6 eV below that of pure silicon.**

Solution. For θ₀ = 0.01 the interaction and logarithmic terms are the same as before, so

μ_O = −2.9 + 0.008 − 0.396 = −3.288 eV.

This is 0.212 eV above μ* = −3.500 eV. Reducing one unit of silica would cost 2 × 0.212 = 0.424 eV. The equilibrium filling is θ_eq = 0.000937, less than θ₀, and

d = 5 × 50 × (0.000937 − 0.01)/(2 × 20) = −0.0566 nm.

The metal gives oxygen back, and the silica grows by this amount.

For θ₀ = 0 the threshold and θ_eq are unchanged, but now the metal starts below the threshold:

d = 5 × 50 × 0.000937/(2 × 20) = 0.00586 nm.

This is an average over the area, not the depth of a continuous layer. It corresponds to 20 × 0.00586 = 0.12 formula units per nm². Removal is permitted, as part (b) requires, but it is of little use for thinning a 1 nm oxide. The dilute formula gives

θ_eq ≈ exp[(−3.500 + 2.9)/0.08617] = 0.00095,

about 1 % above the numerical solution.

With bound silicon, μ_Si = −0.6 eV, and

μ* = (−7.00 + 0.6)/2 = −3.200 eV.

In general, binding silicon by a free energy b replaces μ_Si = g_Si by g_Si − b and raises the threshold by b/2. The rise is half of b because the gain from one silicon atom is shared between two oxygen atoms. The starting value −3.288 eV now lies below the threshold, and the first event changes G by 2 × (−0.088) = −0.176 eV. The new equilibrium filling is 0.02402, so

d = 5 × 50 × (0.02402 − 0.01)/(2 × 20) = 0.088 nm.

The same metal with the same oxygen content adds silica in one case and removes it in the other. The threshold with pure silicon is therefore not a necessary condition when silicon can enter a more stable state.

This use of a constant μ_Si has conditions. The binding free energy must be the net value, including the cost of any metal consumed in forming a silicide. The sink must be large enough for μ_Si to stay fixed, and the loss of oxygen sites is neglected. No free silicon may be in contact with the sink: it would enter the sink itself, since each atom doing so would lower G by 0.6 eV, and the stack would not be in equilibrium. Nor may oxygen from the metal reach the silicon beneath the silica during the process: with μ_O above −3.500 eV, it would oxidize that pure silicon and form new silica there. The result for bound silicon therefore describes a stack in which this exchange is blocked.

**(g) Now let the oxygen atoms attract: f₀ = −3.15 eV, w = −0.80 eV, θ₀ = 0.05, with pure silicon and ample silica. Does the value of μ_O at the start decide the outcome?**

Solution. The limit found in part (c) is −4kT = −0.345 eV. The attraction is stronger than this, so μ_O need not rise with filling. At the start

μ_O = −3.15 − 0.80 × 0.05 + 0.08617 × ln(0.05/0.95)
= −3.15 − 0.040 − 0.254 = −3.444 eV.

This is 0.056 eV above μ* = −3.500 eV, and the first event costs 0.113 eV. A small transfer in the opposite direction would lower G.

Yet among all fillings from θ₀ upwards, G is lowest at θ = 0.994. The mean change on the way there, obtained by dividing the integral of part (c) by M(θ − θ₀), is −0.053 eV per oxygen atom, or −0.106 eV per unit of silica. The directly counted free energies give the same mean value. The large transfer is favourable although its beginning is not, because atoms that arrive later are bound by those already present. The uphill beginning belongs to the uniform metal, which at θ₀ = 0.05 is only metastable. With this attraction the model has two coexisting phases, at θ = 0.0105 and 0.9895, with μ_O = f₀ + w/2 = −3.55 eV. This lies below μ*, so a metal that has already separated into the two phases takes oxygen downhill from the start.

If the metal stays uniform, the intermediate states form a barrier. Measured from θ₀, its height is M times the largest value of ∫(μ_O − μ*)dθ reached on the way, here 0.0186 eV per site, so it grows in proportion to the size of the film. If silicon is available, the uniform film first gives oxygen back until it reaches the local minimum at θ = 0.020, and the barrier from there is 0.0196 eV per site. A real film might avoid this by forming a small oxygen-rich region first. That route needs the energy of the boundary around the region, which this model does not contain.

For such a metal, μ_O < μ* still tells whether the next small transfer is downhill. To judge the final state, the integral over the whole transfer is needed.

Computed results

```
Temperature: 1000 K; kT = 0.08617 eV
Oxide free energy relative to silicon and O2: -7.00 eV
Threshold mu_star, pure silicon: -3.500 eV
Oxide: 1.0 nm, 20 units/nm^3
Metal oxygen-site density: 50 per nm^3
Repulsion w: 0.80 eV
Attraction limit -4kT: -0.3447 eV
Random criterion cases: 802 downhill, 1198 uphill
Case strong, thin metal: L = 1 nm, f0 = -3.8 eV, theta0 = 0.01, mu_Si = 0.0 eV
  initial mu_O = -4.1880 eV; mu_star = -3.500 eV
  theta_eq = 0.412910; final theta = 0.412910; final mu_O = -3.5000 eV
  oxide removed: formula 0.50364 nm, statistical sum 0.50364 nm
Case strong, thick metal: L = 5 nm, f0 = -3.8 eV, theta0 = 0.01, mu_Si = 0.0 eV
  initial mu_O = -4.1880 eV; mu_star = -3.500 eV
  theta_eq = 0.412910; final theta = 0.170000; final mu_O = -3.8006 eV
  oxide removed: formula 1.00000 nm, statistical sum 1.00000 nm
Case weak, some oxygen: L = 5 nm, f0 = -2.9 eV, theta0 = 0.01, mu_Si = 0.0 eV
  initial mu_O = -3.2880 eV; mu_star = -3.500 eV
  theta_eq = 0.000937; final theta = 0.000937; final mu_O = -3.5000 eV
  oxide removed: formula -0.05664 nm, statistical sum -0.05664 nm
Case weak, oxygen-free: L = 5 nm, f0 = -2.9 eV, theta0 = 0.00, mu_Si = 0.0 eV
  initial mu_O = minus infinity; mu_star = -3.500 eV
  theta_eq = 0.000937; final theta = 0.000937; final mu_O = -3.5000 eV
  oxide removed: formula 0.00586 nm, statistical sum 0.00586 nm
Case weak, bound silicon: L = 5 nm, f0 = -2.9 eV, theta0 = 0.01, mu_Si = -0.6 eV
  initial mu_O = -3.2880 eV; mu_star = -3.200 eV
  theta_eq = 0.024024; final theta = 0.024024; final mu_O = -3.2000 eV
  oxide removed: formula 0.08765 nm, statistical sum 0.08765 nm
Attractive case: f0 = -3.15 eV, w = -0.80 eV, theta0 = 0.05
  initial mu_O: -3.4437 eV
  first event, free-energy change: 0.1126 eV
  theta at lowest free energy: 0.9943
  mean change per O moved: sum -0.05281 eV, integral -0.05281 eV
```
